# Modulation Broadening of a Lorentzian Resonance Line in Lock-in Detection: a numerical check

```python
"""
Result under test: a Lorentzian absorption line of true peak-to-peak derivative
width D0, recorded by a lock-in at the first harmonic of a field modulation
b*cos(theta), shows the width D = D0*(1 + (b/D0)**2 + ...), and without
truncation D = 2*sqrt(D0**2 + b**2) - D0.
Symbols: w = half width at half maximum, D0 = 2*w/sqrt(3), b = modulation
amplitude (half of the peak-to-peak swing), q = b/D0, alpha = Gilbert damping.
All fields are mu0*H in mT; frequencies are in GHz unless named otherwise.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import wofz

theta = 2 * np.pi * np.arange(512) / 512
cosine = np.cos(theta)


def lockin(line, field, b):
    """First cosine Fourier coefficient of line(field + b cos theta)."""
    return 2 * np.mean(line(field + b * cosine) * cosine)


def pp_width(signal, reach):
    """Distance between the maximum at negative and minimum at positive offset."""
    opts = {"xatol": 1e-9 * reach, "maxiter": 500}
    right = minimize_scalar(signal, bounds=(0, reach), method="bounded", options=opts)
    left = minimize_scalar(lambda d: -signal(d), bounds=(-reach, 0),
                           method="bounded", options=opts)
    return right.x - left.x


def closed_width(D0, b):
    return 2 * np.sqrt(D0**2 + b**2) - D0


def true_width(D, b):
    assert np.all(np.asarray(D) >= 2 * b)   # guarantees a unique positive root
    return (D + 2 * np.sqrt(D**2 - 3 * b**2)) / 3


def lorentz(x):
    return 1 / (1 + x**2)


# --- Harmonic expansion: averages of cosine powers against the coefficients
for n in range(0, 10):
    average = 2 * np.mean(cosine**(n + 1)) / math.factorial(n)
    k = (n - 1) // 2
    expected = 0 if n % 2 == 0 else 2 * 0.5**n / (math.factorial(k) * math.factorial(k + 1))
    assert abs(average - expected) < 1e-14

# --- Remainder after the cubic term must be the fifth-derivative term
X = sp.symbols("X", real=True)
L = 1 / (1 + X**2)
deriv = [float(sp.diff(L, X, n).subs(X, sp.Rational(3, 10))) for n in range(6)]
b_try = 0.05
rest = lockin(lorentz, 0.3, b_try) - b_try * deriv[1] - b_try**3 / 8 * deriv[3]
assert abs(rest / (b_try**5 * deriv[5] / 192) - 1) < 0.03


# --- Quadratic coefficient of D/D0 in q, by symbolic perturbation of the extremum
def quadratic_coefficient(line, x0):
    assert sp.simplify(sp.diff(line, X, 2).subs(X, x0)) == 0
    ratio = sp.simplify((sp.diff(line, X, 4) / sp.diff(line, X, 3)).subs(X, x0))
    return sp.simplify(4 * x0 * (-ratio / 8)), ratio


coef_lorentz, ratio_lorentz = quadratic_coefficient(L, 1 / sp.sqrt(3))
coef_gauss, _ = quadratic_coefficient(sp.exp(-X**2 / 2), sp.Integer(1))
assert coef_lorentz == 1 and coef_gauss == sp.Rational(1, 2)
assert sp.simplify(ratio_lorentz + 2 * sp.sqrt(3)) == 0

# --- Closed-form signal against direct averaging
for m in (0.1, 0.8, 2.5):
    for x in (-2.0, -0.4, 0.3, 1.7):
        z = x - 1j
        closed = -(2 / m) * (z / (np.sqrt(z - m) * np.sqrt(z + m))).imag
        assert abs(closed - lockin(lorentz, x, m)) < 1e-10

# --- Numerical widths against closed form, quadratic law and bounds
D_unit = 2 / math.sqrt(3)
numeric_ratio = {}
for q in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0):
    r = pp_width(lambda d: lockin(lorentz, d, q * D_unit), 8.0) / D_unit
    numeric_ratio[q] = r
    assert abs(r - closed_width(1.0, q)) < 2e-6
    assert 1 + q**2 - q**4 / 4 - 2e-6 < r < 1 + q**2 + 2e-6
power = math.log((numeric_ratio[0.1] - 1) / (numeric_ratio[0.05] - 1)) / math.log(2)
assert abs(power - 2) < 0.01
quartic = (numeric_ratio[0.2] - 1 - 0.2**2) / 0.2**4
assert abs(quartic + 0.25) < 0.01
gauss_ratio = pp_width(lambda d: lockin(lambda x: np.exp(-x**2 / 2), d, 0.1), 5.0) / 2
gauss_numeric = (gauss_ratio - 1) / 0.05**2
assert abs(gauss_numeric - 0.5) < 0.01

# --- Film example (rough typical values for Permalloy)
alpha, M, g_factor, freq = 0.007, 1000.0, 2.1, 9.5
gamma = g_factor * const.physical_constants["Bohr magneton"][0] / const.h * 1e-12  # GHz/mT


def film(f):
    """Resonance field, half width and absorption from linear Gilbert dynamics."""
    B_w = f / gamma
    B_r = -M / 2 + math.sqrt(M**2 / 4 + B_w**2)
    u = alpha * B_w

    def absorption(B):
        Bc = B + 1j * u
        return -(M * (Bc + M) / (Bc * (Bc + M) - B_w**2)).imag
    return B_r, u, absorption


def film_width(f, b):
    B_r, u, absorption = film(f)
    return pp_width(lambda d: lockin(absorption, B_r + d, b), 6 * u)


B_res, w, _ = film(freq)
D0 = 2 * w / math.sqrt(3)
table = []
for b in (0.2, 0.5, 1.0, 2.0):
    D_num = film_width(freq, b)
    assert abs(D_num / closed_width(D0, b) - 1) < 1e-5
    table.append((b, D_num, closed_width(D0, b), D0 * (1 + (b / D0)**2),
                  abs(lockin(lorentz, D_num / 2 / w, b / w))))

b_ex = 1.0
D_ex = table[2][1]
D_rec = true_width(D_ex, b_ex)
assert abs(D_rec / D0 - 1) < 2e-5
alpha_single = math.sqrt(3) / 2 * D_ex * gamma / freq
b_one_percent = D0 * math.sqrt(1.005**2 - 1)
check_one = film_width(freq, b_one_percent) / D0 - 1
assert abs(check_one - 0.01) < 2e-5

# --- Frequency sweep at constant modulation
b_sw = 0.5
freqs = np.arange(4.0, 21.0, 2.0)
widths = np.array([film_width(f, b_sw) for f in freqs])
slope, intercept = np.polyfit(freqs, widths, 1)
alpha_fit = math.sqrt(3) / 2 * slope * gamma
slope_c, intercept_c = np.polyfit(freqs, true_width(widths, b_sw), 1)
alpha_corr = math.sqrt(3) / 2 * slope_c * gamma
assert alpha_fit < alpha < alpha_single and intercept > 0
assert abs(alpha_corr / alpha - 1) < 1e-4 and abs(intercept_c) < 1e-3


# --- Neglected: finite modulation frequency, by harmonic balance of one amplitude
# whose frequency follows the field with slope gamma; the slope in the film is
# larger, so the relative broadening there is smaller than in this model
def balance_signal(offset, b, rate):
    """rate = modulation frequency divided by gamma/2pi, as a field in mT."""
    N = 20
    n = np.arange(-N, N + 1)
    A = np.diag(w + 1j * n * rate - 1j * offset)
    A = A - 0.5j * b * (np.eye(2 * N + 1, k=1) + np.eye(2 * N + 1, k=-1))
    drive = np.zeros(2 * N + 1, complex)
    drive[N] = w
    a = np.linalg.solve(A, drive)
    return (a[N + 1] + np.conj(a[N - 1])).real


rate_fast = 5e-3 / gamma                      # 5 MHz, where the effect is visible
b_small = 0.005 * D0
fast = pp_width(lambda d: balance_signal(d, b_small, rate_fast), 6 * w) / D0 - 1
fast_law = 4 / 3 * (rate_fast / D0)**2
assert abs(fast / fast_law - 1) < 0.03
rate_ex = 1e-4 / gamma                        # 100 kHz
slow = pp_width(lambda d: balance_signal(d, b_ex, rate_ex), 6 * w)
assert abs(slow / closed_width(D0, b_ex) - 1) < 1e-5
slow_law = 4 / 3 * (rate_ex / D0)**2

# --- Neglected: dispersion admixture, Gaussian field spread, calibration, drive
phase = math.radians(10)


def mixed(d):
    x = d / w
    return (math.cos(phase) + math.sin(phase) * x) / (1 + x**2)


D_mixed = pp_width(lambda d: lockin(mixed, d, b_ex), 6 * w)
spread = 0.3


def voigt(d):
    return wofz((d + 1j * w) / (spread * math.sqrt(2))).real


V0 = pp_width(lambda d: lockin(voigt, d, 0.01), 6 * w)
V1 = pp_width(lambda d: lockin(voigt, d, b_ex), 6 * w)
V_rec = true_width(V1, b_ex)
D_cal = true_width(D_ex, 1.1 * b_ex)
b_rf = 0.005
angle = b_rf * (B_res + M) / ((2 * B_res + M) * w)
shift = M * angle**2

# --- Output
print(f"Quadratic coefficient, Lorentzian (symbolic): {coef_lorentz}")
print(f"Quadratic coefficient, Gaussian (symbolic): {coef_gauss}")
print(f"Quadratic coefficient, Gaussian (numerical): {gauss_numeric:.3f}")
print(f"Power of excess in b, from q=0.05 and 0.1: {power:.4f}")
print(f"Quartic coefficient estimated at q=0.2: {quartic:.3f}")
print(f"Damping alpha (input): {alpha}")
print(f"mu0*M (input): {M:.0f} mT")
print(f"g factor (input): {g_factor}")
print(f"Microwave frequency (input): {freq} GHz")
print(f"gamma/2pi: {gamma*1000:.3f} GHz/T")
print(f"omega/gamma: {freq/gamma:.2f} mT")
print(f"Resonance field: {B_res:.2f} mT")
print(f"Half width w: {w:.4f} mT")
print(f"True width D0: {D0:.4f} mT = {10*D0:.2f} Oe")
print("Rows: b, D numerical, D closed, D quadratic (mT); excess; signal/peak absorption")
for b, dn, dc, dq, s in table:
    print(f"  {b:.1f}  {dn:.4f}  {dc:.4f}  {dq:.4f}  {100*(dn/D0-1):.2f} %  {s:.4f}")
print(f"Example b = {b_ex:.1f} mT: q = {b_ex/D0:.4f}, q^2 = {(b_ex/D0)**2:.4f}")
print(f"Example recorded width: {D_ex:.4f} mT = {10*D_ex:.2f} Oe")
print(f"Example width after inversion: {D_rec:.4f} mT")
print(f"Damping from uncorrected single width: {alpha_single:.5f}")
print(f"Amplitude for 1 % overestimate: {b_one_percent:.4f} mT")
print(f"Sweep: {freqs[0]:.0f} to {freqs[-1]:.0f} GHz, {len(freqs)} points, b = {b_sw} mT")
print(f"Sweep recorded width, first and last: {widths[0]:.4f}, {widths[-1]:.4f} mT")
print(f"Sweep excess, first: {widths[0]-D0*freqs[0]/freq:.4f} mT")
print(f"Sweep excess, last: {widths[-1]-D0*freqs[-1]/freq:.4f} mT")
print(f"Sweep uncorrected damping: {alpha_fit:.5f} ({100*(alpha_fit/alpha-1):.2f} %)")
print(f"Sweep uncorrected intercept: {intercept:.4f} mT")
print(f"Sweep corrected damping: {alpha_corr:.5f}")
print(f"Sweep corrected intercept, magnitude: {abs(intercept_c):.4f} mT")
print(f"100 kHz modulation as a field: {1000*rate_ex:.2f} microtesla")
print(f"100 kHz relative broadening (leading law, one-amplitude model; smaller in the film): {slow_law:.1e}")
print(f"5 MHz relative broadening in the one-amplitude model, computed (small amplitude broadening included): {fast:.5f}; law: {fast_law:.5f}")
print(f"10 degree dispersion, width change at b=1 mT: {100*(D_mixed/D_ex-1):.2f} %")
print(f"Gaussian field spread (input, rms): {spread} mT")
print(f"With spread: width at b->0 {V0:.4f} mT, at b=1 mT {V1:.4f} mT")
print(f"With spread: overestimate {100*(V1/V0-1):.2f} %")
print(f"With spread: error left after inversion {100*(V_rec/V0-1):.2f} %")
print(f"b taken 10 % too large: error of corrected width {100*(D_cal/D0-1):.2f} %")
print(f"Microwave field amplitude (input): {1000*b_rf:.0f} microtesla")
print(f"In-plane precession angle at resonance: {1000*angle:.2f} mrad")
print(f"Product M*angle^2, far above the actual nonlinear shift: {1000*shift:.1f} microtesla")
print("OK")
```

Printed output:

```
Quadratic coefficient, Lorentzian (symbolic): 1
Quadratic coefficient, Gaussian (symbolic): 1/2
Quadratic coefficient, Gaussian (numerical): 0.501
Power of excess in b, from q=0.05 and 0.1: 1.9973
Quartic coefficient estimated at q=0.2: -0.245
Damping alpha (input): 0.007
mu0*M (input): 1000 mT
g factor (input): 2.1
Microwave frequency (input): 9.5 GHz
gamma/2pi: 29.392 GHz/T
omega/gamma: 323.22 mT
Resonance field: 95.37 mT
Half width w: 2.2625 mT
True width D0: 2.6125 mT = 26.13 Oe
Rows: b, D numerical, D closed, D quadratic (mT); excess; signal/peak absorption
  0.2  2.6278  2.6278  2.6278  0.59 %  0.0572
  0.5  2.7074  2.7074  2.7082  3.63 %  0.1397
  1.0  2.9822  2.9822  2.9953  14.15 %  0.2595
  2.0  3.9678  3.9678  4.1436  51.88 %  0.4124
Example b = 1.0 mT: q = 0.3828, q^2 = 0.1465
Example recorded width: 2.9822 mT = 29.82 Oe
Example width after inversion: 2.6125 mT
Damping from uncorrected single width: 0.00799
Amplitude for 1 % overestimate: 0.2616 mT
Sweep: 4 to 20 GHz, 9 points, b = 0.5 mT
Sweep recorded width, first and last: 1.3166, 5.5454 mT
Sweep excess, first: 0.2166 mT
Sweep excess, last: 0.0454 mT
Sweep uncorrected damping: 0.00676 (-3.38 %)
Sweep uncorrected intercept: 0.2070 mT
Sweep corrected damping: 0.00700
Sweep corrected intercept, magnitude: 0.0000 mT
100 kHz modulation as a field: 3.40 microtesla
100 kHz relative broadening (leading law, one-amplitude model; smaller in the film): 2.3e-06
5 MHz relative broadening in the one-amplitude model, computed (small amplitude broadening included): 0.00567; law: 0.00565
10 degree dispersion, width change at b=1 mT: 0.31 %
Gaussian field spread (input, rms): 0.3 mT
With spread: width at b->0 2.7444 mT, at b=1 mT 3.0868 mT
With spread: overestimate 12.48 %
With spread: error left after inversion -0.44 %
b taken 10 % too large: error of corrected width -3.40 %
Microwave field amplitude (input): 5 microtesla
In-plane precession angle at resonance: 2.03 mrad
Product M*angle^2, far above the actual nonlinear shift: 4.1 microtesla
OK
```
